# Why Fast Turn-Off Splits a Symmetric Switch's Channel Charge Nearly Equally

## Result

An n-channel sampling switch connects terminals with capacitances $C_1$ and $C_2$. Its gate falls at a constant rate $a$, starting from an overdrive $U$, and the channel charge, of magnitude $Q$, must leave. Let the switch be left-right symmetric, let its terminals start at the same potential, and let both capacitances be large compared with that of the channel. If the ramp is also slow compared with the carrier transit time, terminal 2 receives, to a good approximation, the share

$$\frac{Q_2}{Q}=\frac12+\frac12\,\frac{C_2-C_1}{C_2+C_1}\,[1-F(B)],\qquad F(B)=\frac{1}{B}\sqrt{\frac{\pi}{2}}\;\mathrm{erf}\!\left(\frac{B}{\sqrt2}\right),$$

$$B^2=\frac{t_w}{\tau_x},\qquad t_w=\frac{U}{a},\qquad \tau_x=\frac{C_s}{\beta U},\qquad C_s=\frac{C_1C_2}{C_1+C_2}.$$

Here $\beta U$ is the initial channel conductance, $t_w$ the time for which the channel conducts, and $\tau_x$ the time in which the terminals would equalize through the fully open channel. If $t_w\ll\tau_x$, the split is nearly equal even for very unequal capacitors.

The reason is that the conducting path closes before much charge can cross from one terminal to the other. Rapid exit of the carriers is not the cause: slower carriers make the split more equal, as shown below. The terminals should also have shunt capacitance. A purely resistive terminal can spoil the equality if its resistance is not small compared with that of the open channel, and as long as the channel follows the gate a faster ramp does not help.

## First contribution: the symmetric half

Let $n(x,t)$ be the magnitude of electron charge per length, $0<x<L$, and $c$ the gate capacitance per length, so that $C_{ch}=cL$ and $Q=C_{ch}U$. Let $y(x,t)$ be the fall of the local channel potential below its initial value, and $u=U-at$ the overdrive relative to that initial value. In the gradual-channel approximation, without diffusion for now,

$$n=c(u+y).$$

Electrons drift towards higher potential, hence towards smaller $y$. With mobility $\mu$, their flux towards positive $x$ is

$$J=-\mu n\frac{\partial y}{\partial x}=-\frac{\mu n}{c}\frac{\partial n}{\partial x}=-\frac{\partial\Phi}{\partial x},\qquad \Phi=\frac{\mu n^2}{2c}.$$

The second form holds because $u$ does not depend on $x$. Multiply the continuity equation $\partial_t n=-\partial_xJ$ by $x/L$ and integrate by parts:

$$\frac{d}{dt}\int_0^L\frac{x}{L}\,n\,dx=-J(L)+\frac1L\int_0^LJ\,dx=-J(L)+\frac{\Phi_1-\Phi_2}{L},$$

where $\Phi_1$ and $\Phi_2$ are the values at $x=0$ and $x=L$. Integrate over time until the channel is empty. Since $Q_2=\int J(L)\,dt$,

$$Q_2=\int_0^L\frac{x}{L}\,n(x,0)\,dx+T,\qquad T=\frac1L\int(\Phi_1-\Phi_2)\,dt.$$

Within this model, which has uniform $c$, $\mu$ and threshold along the channel, the identity holds at any ramp speed, provided no charge is lost to the body. The first term depends on the initial profile alone. For a symmetric profile it is $Q/2$, whatever is connected outside.

A tilted profile, $n\propto1+0.4(x/L-\tfrac12)$, gives instead $\tfrac12+0.4(\tfrac13-\tfrac14)=0.5333$. A simulated turn-off in 0.01 ps, too abrupt for any transfer, also gives 0.5333. Symmetry is therefore a real condition. This case is a tilted charge in a uniform channel, and it understates the effect of an asymmetric device. If a similar tilt comes from a threshold that varies along the channel, $J$ is no longer $-\partial\Phi/\partial x$ and the first moment does not give the share. For a threshold graded by $0.4U$ and terminals held near a fixed potential, the first moment is about 0.53, but the share is about 0.64 for a 50 ps fall with diffusion and 0.66 for a slow ramp without it.

## Second contribution: transfer between the terminals

All dependence on the external circuit sits in $T$. While $u>0$,

$$\frac{\Phi_1-\Phi_2}{L}=\frac{\mu c}{2L}\left[(u+y_1)^2-(u+y_2)^2\right]\approx\beta u\,(y_1-y_2),\qquad \beta=\frac{\mu c}{L},$$

because the terminal steps $y_i$ are small compared with $u$ during almost all of the window. Transfer thus needs a potential difference and a conducting channel at the same time. At the start the channel conducts well but there is no difference; at the end there is a difference but hardly any conductance.

To find $D=y_1-y_2$, assume $C_1,C_2\gg C_{ch}$ and a ramp slow compared with the transit time $\tau_t=L^2/(\mu U)$. Then $n\approx cu$ along the channel, and the first moment falls at the rate $aC_{ch}/2$. The moment equation gives the currents of electron charge into the terminals:

$$I_1=\frac{aC_{ch}}2-\beta uD,\qquad I_2=\frac{aC_{ch}}2+\beta uD.$$

With $\dot y_i=I_i/C_i$, subtraction yields

$$\dot D=aK-\frac{\beta u}{C_s}D,\qquad K=\frac{C_{ch}}2\left(\frac1{C_1}-\frac1{C_2}\right).$$

Use $u$ as the variable, $dt=-du/a$, and then $z=u/\ell$ with $\ell^2=aC_s/\beta$:

$$\frac{dD}{dz}=-K\ell+zD\quad\Rightarrow\quad\frac{d}{dz}\left(De^{-z^2/2}\right)=-K\ell\,e^{-z^2/2}.$$

The ramp starts at $z=U/\ell=B$ with $D=0$ and closes the channel at $z=0$. Integrating from 0 to $B$,

$$D_{end}=K\ell\int_0^Be^{-z^2/2}dz=KU\,F(B).$$

Charge balance gives the same difference in terms of $T$:

$$D_{end}=\frac{Q/2-T}{C_1}-\frac{Q/2+T}{C_2}=KU-\frac{T}{C_s}.$$

Hence $T=C_sKU(1-F)$. Since $C_s(1/C_1-1/C_2)=(C_2-C_1)/(C_1+C_2)$, this is the stated result.

**Fast limit.** Expanding the integrand gives $F=1-B^2/6+\dots$, so

$$\frac TQ\approx\frac{1}{12}\,\frac{t_w}{\tau_x}\,\frac{C_2-C_1}{C_2+C_1}.$$

**Slow limit.** For large $B$, $F\approx\sqrt{\pi/2}/B\to0$ and the share tends to $C_2/(C_1+C_2)$, as for two capacitors at a common potential. In this model without diffusion the approach is slow, as $1/B$, because the conductance vanishes before the last difference can relax.

## What carrier speed does

The two internal times have the ratio

$$\frac{\tau_x}{\tau_t}=\frac{C_sL/(\mu cU)}{L^2/(\mu U)}=\frac{C_s}{C_{ch}}\gg1.$$

There is therefore a wide range $\tau_t\ll t_w\ll\tau_x$ in which the channel follows the gate closely and still splits its charge equally.

Mobility enters both times, which allows a test of the cause. In a simulation of the example below, the mobility was reduced tenfold with ramp and capacitors fixed. The charge still in the channel at the end of the window rose from 6.6% to 20.8% of $Q$, so the carriers left later. Yet $T/Q$ fell from 0.0061 to 0.0005. The poorer channel is a poorer path between the terminals.

## Worked example

Take $W=1$ µm, $L=0.18$ µm, a 4 nm oxide, $\mu=300$ cm²/Vs and $U=0.80$ V. The gate falls from 1.8 V to zero in 50 ps; the terminals have 0.25 pF and 1 pF and start at 0.5 V. The channel capacitance is 1.554 fF, so

$$Q=1.554\ \text{fF}\times0.80\ \text{V}=1.243\ \text{fC}.$$

The slew rate is 36 V/ns and the on-conductance 1.151 mS. The times are

$$t_w=\frac{0.80\ \text{V}}{36\ \text{V/ns}}=22.2\ \text{ps},\qquad\tau_x=\frac{0.200\ \text{pF}}{1.151\ \text{mS}}=174\ \text{ps},\qquad\tau_t=1.35\ \text{ps}.$$

The fast limit gives $T/Q=\tfrac1{12}\times(22.2/174)\times0.6=0.0064$. The following shares compare the closed form with a simulation of the nonlinear distributed channel, without diffusion, coupled to the same capacitors.

| Gate fall | $B$ | Share 2, formula | Simulated |
|---|---:|---:|---:|
| 5 ps | 0.113 | 0.5006 | 0.5005 |
| 50 ps | 0.358 | 0.5063 | 0.5061 |
| 500 ps | 1.131 | 0.5533 | 0.5533 |
| 5 ns | 3.576 | 0.6949 | 0.6949 |
| 50 ns | 11.309 | 0.7668 | 0.7667 |

Even at 50 ns the share is below the equal-potential value 0.800, as the $1/B$ approach requires.

Equal charge does not mean equal voltage. At 50 ps the smaller capacitor falls by about $0.494\times1.243\ \text{fC}/0.25\ \text{pF}=2.5$ mV and the larger by 0.63 mV. At 50 ns the steps are 1.16 and 0.95 mV. In this example the fast turn-off thus splits the charge almost equally, but the step that the channel charge alone causes on the smaller capacitor is more than twice that of the 50 ns fall. Overlap capacitance, treated below, adds to both steps and makes their ratio smaller.

## Third contribution: resistance outside

**Resistors beside the capacitors.** Let each terminal also have a resistor to a source fixed at its initial potential. Neither $y_i$ becomes negative, since the lower one always receives charge. The larger $y_i$ loses charge by transfer and by leakage, so it cannot exceed $aC_{ch}t/(2C_{min})$, where $C_{min}$ is the smaller capacitance. This also bounds $|D|$, and

$$|T|\le\frac{\beta aC_{ch}}{2C_{min}}\int_0^{t_w}(U-at)\,t\,dt=\frac{\beta aC_{ch}}{2C_{min}}\,\frac{Ut_w^2}{6}=Q\,\frac{\beta U\,t_w}{12\,C_{min}}.$$

The last step uses $at_w=U$. In the example the bound is 0.0085. With 50 Ω beside the smaller capacitor the simulation gives $T/Q=0.0035$.

**A resistor alone.** Now let terminal 1 be a pure resistance $R$, and hold terminal 2 fixed. Let the ramp be slow enough for the channel to follow the gate and for $y_1$ to stay small compared with $U$, which requires $t_w\gg\tau_t$ and $t_w\gg RC_{ch}$. Then $y_1=RI_1=R(aC_{ch}/2-\beta uy_1)$, so

$$y_1=\frac{RaC_{ch}/2}{1+R\beta u}.$$

With $g=R\beta U$,

$$T=\frac1a\int_0^U\beta u\,y_1\,du=\frac{C_{ch}}2\int_0^U\frac{R\beta u}{1+R\beta u}\,du=\frac Q2\left[1-\frac{\ln(1+g)}g\right].$$

Within this range the slew rate has cancelled: a faster ramp shortens the window but raises the voltage across the resistor in proportion. For $R=1000$ Ω, $g=1.151$ and the share of terminal 2 is 0.667. Simulations with only 0.05 fF beside the resistor and 100 pF at terminal 2 give 0.661, 0.666 and 0.666 for falls of 50, 500 and 2000 ps. A shunt capacitor restores the near-equal split if it is large enough to make the bound above small.

## Effects left out, weighed for the 50 ps fall

**Diffusion and subthreshold conduction.** Let $\theta=kT_K/(eU)$, with $T_K$ the temperature, and $m=n/(cU)$. Diffusion adds $\mu(kT_K/e)n$ to $\Phi$, and the edge density obeys $(u+y)/U=m+\theta\ln(m/\theta)$. At fixed $y$, $du/U=(1+\theta/m)\,dm$. For a fast ramp $D\propto1-m$, and a small potential difference drives a transfer proportional to $mD$. At equal initial charge,

$$T\propto\int_0^1m(1-m)\left(1+\frac\theta m\right)dm=\frac16+\frac\theta2.$$

$T$ therefore grows by the factor $1+3\theta=1.097$ at 300 K; the simulation gives 1.100.

**Overlap capacitance.** A rough 0.30 fF between gate and each terminal adds a current $aC_{ov}$ to each $aC_{ch}/2$. In the fast limit $T$ grows by $1+2C_{ov}/C_{ch}=1.386$, against 1.399 simulated. The overlap also delivers $0.30\ \text{fF}\times1.8\ \text{V}=0.54$ fC per side, comparable with the 0.62 fC of half the channel charge. It matters more for the voltage step than for the split.

**Velocity saturation.** With diffusion included, the exit velocity demanded by the model passes a rough limit of $10^7$ cm/s at 25.0 ps. By then about 4% of the charge remains and 99.7% of the transfer is done, so saturation acts most strongly on the last carriers. The field also lowers the mobility somewhat before that, which reduces $T$ and leaves the split nearly equal.

**Loss to the body.** If the gate outruns the carriers, the channel is driven below the grounded body and can inject electrons into it. Without velocity saturation, the lowest mid-channel electron level, expressed as a potential, is −0.26 V for the 50 ps fall and −0.67 V for a 1 ps fall. These runs start at the full charge $Q$, so $u$ in the edge equation begins about 0.09 V above $U$; starting at $u=U$ gives −0.34 V and −0.75 V. Velocity saturation lowers the 50 ps level by a further 0.03 to 0.05 V. In each case the 50 ps level is well short of the roughly 0.6 V of forward bias at which a silicon junction conducts strongly; the 1 ps level is not. The 5 ps fall of the table reaches about −0.5 V and is marginal. The equal split cannot be extrapolated to arbitrarily abrupt edges.

**Smaller items.** The oxide field is at most about 3.3 MV/cm, below a rough breakdown field of 10 MV/cm. Gate leakage would need 138 A/cm² to remove 1% of the charge in 50 ps, far more than tunnelling through 4 nm of oxide supplies at this voltage. The finite density of states, taken at zero temperature, and a rough 1 nm inversion depth correspond to about 3% and 8% of the oxide's inverse capacitance; they lower both $Q$ and $B^2$. Thermal sampling noise on the smaller capacitor is 0.13 mV rms.

## Beside a real switch

The device values are rough ones for 0.18 µm, 1.8 V CMOS, and the capacitors are of a size used in sampling circuits. With diffusion, overlap and a body-effect slope of 1.3 included together, the simulated share moves from 0.506 to 0.510. At 398 K, with mobility taken to fall as $T_K^{-1.5}$ and the initial channel charge held fixed, $T/Q$ with diffusion drops from 0.0067 to 0.0045. Among the departures simulated at the 50 ps fall, a missing shunt capacitance moves the result most: the bare 1000 Ω terminal shifts the share to about two thirds. A design may count on about half the channel charge per side if the layout is symmetric, the terminals start at equal potential, $t_w\ll\tau_x$, both nodes are capacitive on the scale of $t_w$ with a series resistance far below that of the open channel, and the edge is slow enough to avoid body injection. The condition on the potentials is strict. In the fast limit an initial difference $\Delta$ drives an extra transfer $\beta\Delta\int u\,dt=\beta\Delta Ut_w/2$, which shifts the share by $\Delta\,t_w/(2U\tau_t)$, or about 0.01 per millivolt in the example. A switch that is still tracking a moving input may not meet it. Further values are in the numerical output.

## Calculated quantities

```
overdrive U = 0.80 V; oxide capacitance = 8.63 fF/um2
channel capacitance = 1.554 fF; channel charge = 1.243 fC
electrons in channel = 7759
on-conductance = 1.151 mS; on-resistance = 869 ohm
terminals C1 = 0.25 pF, C2 = 1.00 pF; series = 0.200 pF
gate fall = 50 ps; slew = 36.0 V/ns
transit = 1.35 ps; window = 22.2 ps; redistribution = 174 ps
fall       5 ps: B =  0.113, share 2 formula 0.5006, simulated 0.5005
fall      50 ps: B =  0.358, share 2 formula 0.5063, simulated 0.5061
fall     500 ps: B =  1.131, share 2 formula 0.5533, simulated 0.5533
fall    5000 ps: B =  3.576, share 2 formula 0.6949, simulated 0.6949
fall   50000 ps: B = 11.309, share 2 formula 0.7668, simulated 0.7667
capacitance-ratio share C2/(C1+C2) = 0.800
moment identity error (500 ps) = 7.8e-16 of channel charge
transfer/Q at 50 ps: leading law 0.00639, closed form 0.00627, simulated 0.00611
potential steps, 50 ps fall: C1 2.454 mV, C2 0.629 mV
potential steps, 50 ns fall: C1 1.160 mV, C2 0.953 mV
charge left at window end: 0.066; with mobility/10: 0.208
transfer/Q with mobility/10 = 0.000513
abrupt turn-off, 40% charge tilt: share 2 = 0.5333, first moment 0.5333
50 ohm source beside C1: transfer/Q = 0.00348; bound 0.00853
1000 ohm terminal without capacitor: share 2 formula 0.6673
  simulated at 50, 500, 2000 ps: 0.6605, 0.6662, 0.6662
diffusion and subthreshold, 300 K: transfer x 1.100; estimate 1.097
overlap capacitance 0.30 fF: transfer x 1.399; estimate 1.386
overlap charge per side = 0.540 fC; half channel charge = 0.622 fC
diffusion, overlap and body slope 1.3 together: share 2 = 0.5098
398 K, mobility as T^-1.5: transfer/Q = 0.00451; at 300 K 0.00672
exit velocity passes 1e7 cm/s at 25.0 ps: charge left 0.043, transfer done 0.997
lowest channel level against body: -0.26 V at 50 ps, -0.67 V at 1 ps fall
oxide field, upper estimate = 3.25 MV/cm
gate leakage needed to take 1% of charge in 50 ps = 138 A/cm2
oxide/quantum capacitance (two valleys, mass 0.19) = 0.034
1 nm inversion depth (rough) / oxide, electrical = 0.083
thermal sampling noise on C1, 300 K = 0.129 mV rms
```
